**Coherency strain and the spinodal of a regular solution**

For mixing energy Ωx(1−x) per atom, the spinodal is k_BT = 2Ωx(1−x). Long coherent composition waves in the bulk, away from free surfaces, replace Ω by Ω−W, where W = vYη², v is the atomic volume, Y the softest coherent-wave modulus and η the relative change of lattice constant with composition. The program asserts agreement with arrangement counts, explicit diamond-lattice bond sums and a three-dimensional elastic energy minimization. It also asserts the free-energy balance of a small wave and searches finite splits into two compositions at mean composition 1/2. With rough silicon-germanium-like inputs, the unstrained critical temperature is 174 K, while W exceeds Ω and removes the instability against such waves. A control with 1 percent mismatch shows a lowering of 12 K. Further output sizes the effects of short-range order, softer moduli, a free membrane that stays flat, gradient energy and slow diffusion.

## Numerical verification

```python
# Result under test: a regular solution with mixing energy Omega*x*(1-x) per atom
# has spinodal k*T = 2*x*(1-x)*Omega. Long coherent waves in the bulk change it to
# k*T = 2*x*(1-x)*(Omega - W), W = v*Y*eta^2, so the critical temperature falls
# from Omega/(2k) to (Omega-W)/(2k); if W >= Omega no such wave is unstable.
# x: composition, v: volume per atom, eta: d ln(a)/dx, a: cubic lattice constant,
# Y: elastic modulus of a coherent wave in its softest direction.
# Units: eV, nm, GPa, K unless a label says otherwise.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

k_B = const.k / const.e
GPA_NM3 = 1e-18 / const.e          # one GPa nm^3 in eV
rng = np.random.default_rng(4)

# Rough, rounded inputs in the regime of silicon-germanium
omega = 0.030
a = 0.55
C11, C12, C44 = 150.0, 55.0, 75.0
eta_full, eta_control = 0.04, 0.01
volume = a**3 / 8
z = 4
w = omega / z                       # excess energy of one AB bond


def wave_modulus(direction, c11=C11, c12=C12, c44=C44):
    n = np.asarray(direction, float)
    p = n**2 / np.dot(n, n)
    delta = 2*c44 + c12 - c11
    s = np.sum(p / (c44 - delta*p))
    bulk3 = c11 + 2*c12
    return 0.5*(3*bulk3 - bulk3**2 * s/(1 + (c12 + c44)*s))


def strain_cost(modulus, eta):
    return modulus * eta**2 * volume * GPA_NM3


def entropy(x):                     # in units of k_B per atom
    return -(x*np.log(x) + (1-x)*np.log(1-x))


# ---- Diamond lattice, coordinates in units of a/4
cells = 24
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
corners = 4*np.array(list(itertools.product(range(cells), repeat=3)))
sites = (corners[:, None, :] + fcc[None, :, :]).reshape(-1, 3)
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def bond_energy(field):
    """Mean AB-bond energy per atom for independent site occupations."""
    p = field(sites)
    total = 0.0
    for bond in bonds:
        q = field(sites + bond)
        total += np.mean(p*(1-q) + q*(1-p))
    return w*total/2                # two atoms for every four bonds


# Random alloy: count actual unlike bonds
for x in (0.3, 0.5):
    occupied = (rng.random((4*cells,)*3) < x).astype(float)

    def lookup(r):
        r = r % (4*cells)
        return occupied[r[:, 0], r[:, 1], r[:, 2]]
    assert abs(bond_energy(lookup)/(omega*x*(1-x)) - 1) < 0.02

# Spinodal without strain from arrangement counts and bond sums
n_atoms, h = 1e6, 0.01


def counted_entropy(x):
    m = n_atoms*x
    return (gammaln(n_atoms+1) - gammaln(m+1) - gammaln(n_atoms-m+1))/n_atoms


def uniform_energy(x):
    return bond_energy(lambda r: np.full(len(r), x))


for x in (0.3, 0.5):
    d2s = counted_entropy(x+h) - 2*counted_entropy(x) + counted_entropy(x-h)
    d2u = uniform_energy(x+h) - 2*uniform_energy(x) + uniform_energy(x-h)
    assert abs(d2u/(k_B*d2s)/(2*x*(1-x)*omega/k_B) - 1) < 1e-3

# Gradient energy from the explicit bond sum in three directions
kappa = omega*a**2/32


def wave_field(mean, amplitude, index):
    index = np.asarray(index)
    return lambda r: mean + amplitude*np.cos(2*np.pi*(r @ index)/(4*cells))


for index in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    amp = 0.1
    field = wave_field(0.4, amp, index)
    values = np.concatenate([field(sites), field(sites + bonds[0])])
    excess = bond_energy(field) - omega*np.mean(values*(1-values))
    q2 = (2*np.pi/(cells*a))**2 * np.dot(index, index)
    assert abs(excess/(kappa*q2*amp**2/2) - 1) < 0.01

# ---- Elastic energy: direct minimization over many displacement modes
stiffness = np.diag([C11-C12]*3 + [2*C44]*3)
stiffness[:3, :3] += C12
root = np.linalg.cholesky(stiffness)


def strain_vector(e):
    r2 = np.sqrt(2)
    return np.array([e[0, 0], e[1, 1], e[2, 2],
                     r2*e[1, 2], r2*e[0, 2], r2*e[0, 1]])


grid = 2*np.pi*np.array(list(itertools.product(range(6), repeat=3)))/6
columns = [np.outer(np.ones(len(grid)), root[j]).ravel() for j in range(6)]
for mode in itertools.product(range(-2, 3), repeat=3):
    if mode <= (0, 0, 0):
        continue
    angle = grid @ np.array(mode)
    for axis in np.eye(3):
        gradient = np.outer(axis, mode)
        vec = strain_vector((gradient + gradient.T)/2) @ root
        columns.append(np.outer(np.cos(angle), vec).ravel())
        columns.append(np.outer(np.sin(angle), vec).ravel())
design = np.array(columns).T

waves = [(1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 1, 0)]
amps = np.array([1.0, 0.7, 0.5, 0.9])
profiles = [A*np.cos(grid @ np.array(m) + 0.3*i)
            for i, (m, A) in enumerate(zip(waves, amps))]
profiles.append(sum(profiles))
misfit = np.array([1, 1, 1, 0, 0, 0]) @ root
targets = np.array([np.outer(c, misfit).ravel() for c in profiles]).T
solution = np.linalg.lstsq(design, targets, rcond=None)[0]
energies = 0.5*np.sum((targets - design @ solution)**2, axis=0)/len(grid)
expected = np.array([wave_modulus(m) for m in waves])*amps**2/2
assert np.allclose(energies[:4], expected, rtol=1e-8)
assert abs(energies[4]/expected.sum() - 1) < 1e-8
Y_numeric = energies[0]/(amps[0]**2/2)

# Soft and hard directions, closed form, and isotropic limit
Y100, Y110, Y111 = (wave_modulus(m) for m in waves[:3])
scan = [wave_modulus(d) for d in rng.normal(size=(5000, 3))]
assert 2*C44 > C11-C12 and C11-C12-C44 > 0
assert min(scan) >= Y100-1e-9 and max(scan) <= Y111+1e-9
assert abs(Y_numeric/((C11-C12)*(C11+2*C12)/C11) - 1) < 1e-8
young, poisson = 130.0, 0.25
lame = young*poisson/((1+poisson)*(1-2*poisson))
shear = young/(2*(1+poisson))
Y_iso = wave_modulus([1, 2, 3], lame+2*shear, lame, shear)
assert abs(Y_iso/(young/(1-poisson)) - 1) < 1e-10

W_full = strain_cost(Y100, eta_full)
W_control = strain_cost(Y100, eta_control)
Tc = omega/(2*k_B)
Tc_control = (omega-W_control)/(2*k_B)
Tc_formal = (omega-W_full)/(2*k_B)

# ---- Complete free-energy balance of one small [100] wave
mean_x, amp = 0.3, 0.01
field = wave_field(mean_x, amp, [1, 0, 0])
values = np.concatenate([field(sites), field(sites + bonds[0])])
delta_s = np.mean(entropy(values)) - entropy(mean_x)
delta_bond = bond_energy(field) - uniform_energy(mean_x)
q = 2*np.pi/(cells*a)
for W, eta in ((0.0, 0.0), (W_control, eta_control)):
    delta_u = delta_bond + strain_cost(Y_numeric, eta)*amp**2/2
    balance_T = delta_u/(k_B*delta_s)
    formula_T = 2*mean_x*(1-mean_x)*(omega-W-kappa*q**2)/k_B
    assert abs(balance_T/formula_T - 1) < 5e-4
assert delta_bond + strain_cost(Y_numeric, eta_full)*amp**2/2 > 0

# ---- Finite decomposition into two compositions, mean 1/2
left = np.linspace(0.005, 0.495, 99)[:, None]
right = np.linspace(0.505, 0.995, 99)[None, :]
fraction = (right-0.5)/(right-left)


def best_split(T, W):
    def g(x):
        return omega*x*(1-x) - k_B*T*entropy(x) + W*(x-0.5)**2
    return np.min(fraction*g(left) + (1-fraction)*g(right) - g(0.5))


for W, T in ((0.0, Tc), (W_control, Tc_control)):
    assert best_split(0.97*T, W) < -1e-6
    assert best_split(1.03*T, W) > 0
assert W_full > omega and best_split(5.0, W_full) > 0

# ---- Neglected short-range order: pair approximation with the same bonds


def pair_free_energy(x, T):
    def slope(y):
        return (omega + z/2*k_B*T
                * (2*np.log(y) - np.log(1-x-y) - np.log(x-y)))
    top = min(x, 1-x)
    y = brentq(slope, 1e-14, top*(1-1e-12), xtol=1e-16)
    pairs = np.array([y, y, x-y, 1-x-y])
    return (omega*y + z/2*k_B*T*np.sum(pairs*np.log(pairs))
            + (z-1)*k_B*T*entropy(x))


def pair_curvature(T):
    t = np.tanh(w/(2*k_B*T))
    return 4*k_B*T*(1-(z-1)*t)/(1+t)


for T in (60.0, 150.0, 300.0):
    step = 1e-3
    numeric = (pair_free_energy(0.5+step, T) - 2*pair_free_energy(0.5, T)
               + pair_free_energy(0.5-step, T))/step**2
    assert abs(numeric-pair_curvature(T)) < 1e-5
T_grid = np.linspace(5, 200, 3901)
curvatures = pair_curvature(T_grid)
T_low = T_grid[np.argmin(curvatures)]
pair_W_limit = -curvatures.min()/2
Tc_pair = brentq(pair_curvature, T_low, 300)
assert W_control < pair_W_limit < W_full
Tc_pair_control = brentq(lambda T: pair_curvature(T)+2*W_control, T_low, 300)
assert Tc_pair_control < Tc_pair < Tc

# ---- Neglected surfaces: in-plane [100] wave in a thin flat free membrane normal to z
root3 = np.linalg.cholesky(stiffness[:3, :3])
free = root3.T[:, [0, 2]]           # x and z strains relax, y is locked
target = root3.T @ np.ones(3)
fit = np.linalg.lstsq(free, target, rcond=None)[0]
Y_membrane = 0.5*np.sum((target-free @ fit)**2)
E100 = (C11-C12)*(C11+2*C12)/(C11+C12)
assert abs(Y_membrane/(E100/2) - 1) < 1e-10
W_membrane = strain_cost(Y_membrane, eta_full)
Tc_membrane = (omega-W_membrane)/(2*k_B)

# ---- Other neglected effects
W_soft = 0.85*W_full
Tc_soft = (omega-W_soft)/(2*k_B)
wavelength = 10.0
gradient_shift = kappa*(2*np.pi/wavelength)**2/(2*k_B)
D0, activation, anneal_T = 1e-3, 4.0, 1100.0


def log_time(T):
    return (np.log10((wavelength*1e-9)**2/(4*np.pi**2*D0))
            + activation/(k_B*T*np.log(10)))


eta_limit = np.sqrt(omega/strain_cost(Y100, 1.0))
eta_pair_limit = np.sqrt(pair_W_limit/strain_cost(Y100, 1.0))

print(f"Mixing parameter Omega: {omega:.4f} eV/atom")
print(f"AB bond excess w: {w:.5f} eV")
print(f"Lattice constant: {a:.3f} nm")
print(f"Atomic volume: {volume:.5f} nm^3")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Full, control mismatch: {eta_full:.3f}, {eta_control:.3f} (no unit)")
print(f"Y [100], [110], [111]: {Y100:.2f}, {Y110:.2f}, {Y111:.2f} GPa")
print(f"W, full mismatch: {W_full:.5f} eV/atom")
print(f"W, control: {W_control:.5f} eV/atom")
print(f"Critical T without strain: {Tc:.2f} K")
print(f"Critical T, control: {Tc_control:.2f} K")
print(f"Lowering, control: {Tc-Tc_control:.2f} K")
print(f"Formal (Omega-W)/2k, full: {Tc_formal:.2f} K")
print("Full mismatch has long-wave bulk instability:", W_full < omega)
print(f"Mismatch that removes long-wave bulk instability: {eta_limit:.4f} (no unit)")
print(f"Composition for spinodal example: {mean_x:.2f} (no unit)")
print(f"Spinodal there, no strain: {4*mean_x*(1-mean_x)*Tc:.2f} K")
print(f"Spinodal there, control: {4*mean_x*(1-mean_x)*Tc_control:.2f} K")
print(f"Gradient coefficient kappa: {kappa:.4e} eV nm^2/atom")
print(f"Test wavelength: {wavelength:.1f} nm")
print(f"Gradient lowering at x=1/2: {gradient_shift:.3f} K")
print(f"Pair approximation Tc, no strain: {Tc_pair:.2f} K")
print(f"Pair approximation Tc, control: {Tc_pair_control:.2f} K")
print(f"Pair approximation W limit, equiatomic, small waves: {pair_W_limit:.5f} eV/atom")
print(f"Pair mismatch limit, equiatomic, small waves: {eta_pair_limit:.4f} (no unit)")
print(f"W with moduli 15 percent softer: {W_soft:.5f} eV/atom")
print(f"(Omega-W)/2k with softer moduli: {Tc_soft:.2f} K")
print(f"Membrane modulus E100/2: {Y_membrane:.2f} GPa")
print(f"Membrane W, full mismatch: {W_membrane:.5f} eV/atom")
print(f"Flat membrane critical T, full mismatch: {Tc_membrane:.2f} K")
print(f"Rough diffusion prefactor: {D0:.1e} m^2/s")
print(f"Rough diffusion activation: {activation:.1f} eV")
print(f"log10(diffusion time/s) at unstrained Tc: {log_time(Tc):.1f}")
print(f"Anneal temperature: {anneal_T:.0f} K")
print(f"Diffusion time at anneal: {10**log_time(anneal_T):.2e} s")
print("tests ok")
```

It prints:

```
Mixing parameter Omega: 0.0300 eV/atom
AB bond excess w: 0.00750 eV
Lattice constant: 0.550 nm
Atomic volume: 0.02080 nm^3
C11, C12, C44: 150, 55, 75 GPa
Full, control mismatch: 0.040, 0.010 (no unit)
Y [100], [110], [111]: 164.67, 199.58, 208.93 GPa
W, full mismatch: 0.03420 eV/atom
W, control: 0.00214 eV/atom
Critical T without strain: 174.07 K
Critical T, control: 161.67 K
Lowering, control: 12.40 K
Formal (Omega-W)/2k, full: -24.36 K
Full mismatch has long-wave bulk instability: False
Mismatch that removes long-wave bulk instability: 0.0375 (no unit)
Composition for spinodal example: 0.30 (no unit)
Spinodal there, no strain: 146.22 K
Spinodal there, control: 135.80 K
Gradient coefficient kappa: 2.8359e-04 eV nm^2/atom
Test wavelength: 10.0 nm
Gradient lowering at x=1/2: 0.650 K
Pair approximation Tc, no strain: 125.56 K
Pair approximation Tc, control: 106.54 K
Pair approximation W limit, equiatomic, small waves: 0.00560 eV/atom
Pair mismatch limit, equiatomic, small waves: 0.0162 (no unit)
W with moduli 15 percent softer: 0.02907 eV/atom
(Omega-W)/2k with softer moduli: 5.40 K
Membrane modulus E100/2: 60.24 GPa
Membrane W, full mismatch: 0.01251 eV/atom
Flat membrane critical T, full mismatch: 101.47 K
Rough diffusion prefactor: 1.0e-03 m^2/s
Rough diffusion activation: 4.0 eV
log10(diffusion time/s) at unstrained Tc: 101.2
Anneal temperature: 1100 K
Diffusion time at anneal: 5.37e+03 s
tests ok
```
